Why two polar media share exactly two interface phonons, part 1

(Sections cited here and not found follow in the second part.)

## First half: from the lattice to the count

**Q:** An oxide sits on a III-V channel, and I am told that electrons in the channel scatter from phonons of the interface. Each material has its own lattice vibrations. Before I believe in extra ones, tell me what you assume about each lattice.

**A:** Medium 1, the channel, fills z < 0, and medium 2, the oxide, fills z > 0. Both are isotropic insulators without damping; carriers and damping come later. "One-mode" means that each has a single polar vibration, described by one vector field w. It is the relative displacement of the positive and negative ions, multiplied by the square root of their reduced mass per unit volume, so the kinetic energy density is ½|∂w/∂t|². In medium j,

∂²w/∂t² = −T_j w + b_j E,

D = ε0 ε_j∞ E + b_j w.

Here E is the electric field, D the displacement field, and T_j = ω_Tj² the square of the transverse frequency. The constant ε_j∞ > 0 describes the electrons, which follow the field at once. The same b_j stands in both equations because both follow from one interaction energy density, −b_j w·E: minus its derivative with respect to w gives the force, and minus its derivative with respect to E gives the polarization.

**Q:** I would rather see a permittivity.

**A:** Let everything vary as e^(−iωt) and write x = ω². The first equation becomes

−x w = −T_j w + b_j E, so w = b_j E/(T_j − x).

Put this into D and divide by ε0 E:

ε_j(x) = ε_j∞ + (b_j²/ε0)/(T_j − x).

Let L_j be the value of x at which ε_j vanishes. Setting the right side to zero there gives b_j²/ε0 = ε_j∞(L_j − T_j). This is positive, so L_j > T_j. Inserting it,

ε_j(x) = ε_j∞ [(T_j − x) + (L_j − T_j)]/(T_j − x) = ε_j∞ (L_j − x)/(T_j − x).

The frequency ω_Lj = √L_j is the longitudinal one. For T_j < x < L_j the numerator is positive and the denominator negative, so ε_j < 0. This interval is the reststrahlen band. Outside it, ε_j is positive.

**Q:** What does a negative permittivity mean for the ions?

**A:** Above its resonance a driven oscillator moves against the force. The ions are then displaced so that their polarization opposes the field. Within the band this opposing part exceeds ε0 ε_j∞ E, and D points against E.

**Q:** Now the fields. Are you going to solve Maxwell's equations?

**A:** Their electrostatic limit. I take E = −∇φ, which drops the field induced by the changing magnetic field. This is allowed when the in-plane wavevector q is much larger than √|ε_j| ω/c; the size of the error will be worked out for a definite case. The interface is uniform, so each mode can be given a dependence e^(iqx₁) along an in-plane direction x₁, with q > 0. There is no free charge, so ∇·D = 0. Inside medium j this reads

ε_j (∂²φ/∂z² − q²φ) = 0.

**Q:** You will now cancel ε_j. I object: it can be zero.

**A:** The objection is right, and there are two special cases: ε_j = 0, and x = T_j, where ε_j has no finite value. I take them first. Let the two bands be separate, meaning that the closed intervals from T_1 to L_1 and from T_2 to L_2 have no common point. When one medium is at an edge of its band, the other then has a finite positive permittivity. Call this other medium k.

Case x = L_j. Here D = ε0 ε_j E = 0 throughout medium j, whatever the potential there. The normal component of D is continuous, so ∂φ/∂z = 0 on the side of medium k. In medium k we may cancel ε_k, and the solution that stays finite far away is a multiple of e^(−q|z|). Its slope at the interface is zero only if the multiple is zero. Hence φ = 0 in medium k, and by continuity φ = 0 at the interface.

Case x = T_j. The lattice equation gives b_j E = 0, so E = 0 in medium j. Since E has the in-plane component −iqφ, the potential is zero there too. By continuity it is zero at the interface, and the decaying solution in medium k is then zero everywhere.

These are the bulk longitudinal and transverse phonons. In both cases the potential vanishes throughout the neighbouring medium.

**Q:** So a bulk phonon of the oxide does nothing to an electron in the channel?

**A:** Within this model, with half-spaces and electrostatic fields, its potential in the channel is zero. The channel's own longitudinal phonons do act on the electron, but they are there without the oxide. Whatever reaches it from the lattice of the oxide must come from the remaining modes.

**Q:** Then find them.

**A:** With x away from all four band edges, ε_j may be cancelled on both sides. The equation ∂²φ/∂z² = q²φ has the solutions e^(qz) and e^(−qz), and in each half-space one of them grows without limit and is discarded. Since φ is continuous at z = 0, what is left is

φ = φ0 e^(iqx₁) e^(−q|z|).

The normal field is D_z = −ε0 ε_j ∂φ/∂z. Below the interface φ grows towards it, so ∂φ/∂z = +qφ; above it, ∂φ/∂z = −qφ. Continuity of D_z at z = 0 gives

−ε0 ε_1 q φ0 = +ε0 ε_2 q φ0.

Divide by ε0 q φ0, which is not zero for a real mode:

ε_1(x) + ε_2(x) = 0.

The wavevector has dropped out. Two half-spaces contain no length with which q could be compared, so in this limit the frequencies do not depend on q.

**Q:** That is one equation with two rational functions in it. It might have no solution, or several. I will not accept a sketch of curves.

**A:** A slope settles it. Call the sum s(x) and use the first form of the permittivity:

s(x) = ε_1∞ + ε_2∞ + ε_1∞(L_1 − T_1)/(T_1 − x) + ε_2∞(L_2 − T_2)/(T_2 − x).

The derivative of 1/(T − x) with respect to x is +1/(T − x)², so

ds/dx = ε_1∞(L_1 − T_1)/(T_1 − x)² + ε_2∞(L_2 − T_2)/(T_2 − x)².

Both terms are positive. Between its poles s therefore rises, and in each interval free of poles it can pass through zero at most once. There are two poles, T_1 and T_2, and hence three intervals. Let a be the medium with the lower band and b the other, so that T_a < L_a < T_b < L_b.

For 0 ≤ x < T_a every term of s is positive, so there is no zero.

For T_a < x < T_b, the term with T_a − x tends to −∞ just above T_a, and the term with T_b − x tends to +∞ just below T_b. The sum rises continuously from −∞ to +∞, so there is one zero.

For x > T_b, s starts from −∞ and rises towards ε_1∞ + ε_2∞, which is positive, as x → ∞. There is one more zero.

That makes two.

**Q:** You looked at real positive x. A complex or negative x would also be a solution, and an alarming one.

**A:** Multiply s by (T_1 − x)(T_2 − x). The result is a polynomial of second degree in x, and it has two roots in all. Two real positive ones have been found, so none is left over. No vibration of this system grows in time.

**Q:** Two, then. But you promised nothing about where they lie, and I want to know whether each material gets one.

**A:** The sum of two permittivities can vanish only if they have opposite signs or are both zero. Both zero is excluded, since the bands are separate. So one of them is negative, and the root lies within a band.

Take the root between T_a and T_b. Medium b is below its band there, so ε_b > 0. The root needs ε_a < 0, which holds for T_a < x < L_a and nowhere else. The root is in band a.

Take the root above T_b. It lies above L_a, so ε_a > 0. It needs ε_b < 0, which means T_b < x < L_b. The root is in band b.

So two one-mode media with separate bands support exactly two interface phonons for each in-plane wavevector, one strictly inside each band. It makes no difference which of the two materials has the lower band.

**Q:** I can follow the signs, but I do not see the physics. There is one interface and one sheet of charge on it. Why are there two vibrations?

**A:** Because two lattices feed that one sheet. Give each lattice an amplitude of its own, with the shape that belongs to the decaying potential:

w = −A_j ∇[e^(iqx₁) e^(−q|z|)] in medium j.

The field has the same shape, with φ0 in place of A_j. Just below the interface −∂/∂z of the exponential is −q, and just above it is +q. Continuity of D_z = ε0 ε_j∞ E_z + b_j w_z then reads, after division by q,

−ε0 ε_1∞ φ0 − b_1 A_1 = ε0 ε_2∞ φ0 + b_2 A_2.

Solve for the potential, with S = ε_1∞ + ε_2∞:

φ0 = −(b_1 A_1 + b_2 A_2)/(ε0 S).

The lattice equation for each amplitude is −x A_j = −T_j A_j + b_j φ0. Insert φ0 and change the sign:

x A_1 = [T_1 + b_1²/(ε0 S)] A_1 + [b_1 b_2/(ε0 S)] A_2,

x A_2 = [b_1 b_2/(ε0 S)] A_1 + [T_2 + b_2²/(ε0 S)] A_2.

These are two oscillators. Each is stiffened by the field of its own charge, and the field of the other's charge couples them. Two coupled oscillators have two normal modes.

**Q:** And this agrees with s = 0?

**A:** Yes. From −x A_j = −T_j A_j + b_j φ0 we have A_j = b_j φ0/(T_j − x). Put this into the equation for φ0, multiply by ε0 S and divide by ε0 φ0:

S = −(b_1²/ε0)/(T_1 − x) − (b_2²/ε0)/(T_2 − x).

Moving the right side to the left gives s(x) = 0.

**Q:** Both routes assume the decaying shape. Perhaps other vibrations at the interface escape your net.

**A:** The treatment of the potential equation was complete: every x is either a band edge or not, and both cases were solved. A numerical calculation that assumes no shape says the same. The displacements and the potential were put on a mesh between distant walls held at zero potential, and the coupled equations were diagonalized. This was done for ten pairs of media, with band edges drawn at random between 20 and 120 meV and ε_j∞ between 2 and 15, the bands being separate. In each of the ten cases two modes were found that were not at a bulk frequency, one in each band.

**Q:** Let me attack the condition. Suppose the bands do overlap. Does the count fail?

**A:** The number of roots of s stays two as long as T_1 and T_2 differ, because the argument with the slope used the two poles and did not use L_1 or L_2. (I leave aside the special case L_1 = L_2, where one root falls on the common band edge.) What can fail is "one in each band".

Let band b lie inside band a, so T_a < T_b < L_b < L_a. The root below T_b has ε_b > 0 and ε_a < 0, so it lies in band a. Between T_b and L_b both permittivities are negative, and no root is possible. The second root must therefore lie above L_b, where ε_b > 0; it needs ε_a < 0, and again it lies in band a. The wide band holds both modes and the inner band holds neither.

For example, let both media have ε_∞ = 5, with one band from 40 to 100 meV and the other from 60 to 70 meV. The modes are at 56.57 and 82.76 meV, one on each side of the inner band.

**Q:** And if the bands overlap only in part?

**A:** Let T_a < T_b < L_a < L_b. The lower root again has ε_b > 0, so it lies in band a, below T_b. From T_b to L_a both permittivities are negative. Above L_a, ε_a is positive, and the second root must lie where ε_b < 0, which is between L_a and L_b. Each band holds one mode, and both modes avoid the overlap. Separate bands are thus sufficient for one mode in each, but not necessary. Nesting is what breaks the statement.

## Second half: frequencies, character and real interfaces

**Q:** Remind me of the symbols, and then give me frequencies I can calculate.

**A:** Medium 1 is the channel (z < 0) and medium 2 the oxide (z > 0). With x = ω², T_j = ω_Tj² and L_j = ω_Lj², the permittivity is

ε_j(x) = ε_j∞ (L_j − x)/(T_j − x).

It is negative between T_j and L_j. An interface phonon has the potential φ0 e^(iqx₁ − q|z|) and obeys s(x) = ε_1 + ε_2 = 0. The sum s rises with x between its poles. For separate bands there are two roots, one in each band. The lattice amplitudes are A_j = b_j φ0/(T_j − x), with b_j² = ε0 ε_j∞(L_j − T_j).

Multiply s = 0 by (T_1 − x)(T_2 − x):

ε_1∞(L_1 − x)(T_2 − x) + ε_2∞(L_2 − x)(T_1 − x) = 0.

This adds no false root: at x = T_1 the left side is ε_1∞(L_1 − T_1)(T_2 − T_1), which is not zero, and the same holds at T_2 with the media exchanged. Collect powers of x:

A x² − B x + C = 0,

A = ε_1∞ + ε_2∞,

B = ε_1∞(L_1 + T_2) + ε_2∞(L_2 + T_1),

C = ε_1∞ L_1 T_2 + ε_2∞ L_2 T_1.

The two modes are x± = [B ± √(B² − 4AC)]/(2A).

**Q:** Put numbers in.

**A:** I take round values in the rough regime of aluminium oxide on GaAs. The channel has ε_1∞ = 11, a transverse energy of 33 meV and a longitudinal one of 36 meV. The oxide is given one effective mode, with ε_2∞ = 3, a static permittivity of 9 and a transverse energy of 50 meV. At x = 0 the permittivity is ε_2∞L_2/T_2, so L_2 = 3T_2 and the longitudinal energy is 86.60 meV. The bands, 33 to 36 and 50 to 86.6 meV, are separate.

In squared energies (meV²), T_1 = 1089, L_1 = 1296, T_2 = 2500 and L_2 = 7500. Then

A = 14,

B = 11 × 3796 + 3 × 8589 = 67 523,

C = 11 × 1296 × 2500 + 3 × 7500 × 1089 = 60 142 500.

The root of B² − 4AC is 34 516, so

x₋ = (67 523 − 34 516)/28 = 1179, ħω₋ = 34.33 meV,

x₊ = (67 523 + 34 516)/28 = 3644, ħω₊ = 60.37 meV.

These are 8.30 and 14.60 THz. At the lower mode the channel has permittivity −14.35 and the oxide +14.35; at the upper mode the values are +10.11 and −10.11. The mesh diagonalization, which does not use s = 0, gives 34.333 and 60.371 meV for the same media.

Two undamped, carrier-free, one-mode half-spaces with separate bands support exactly two interface phonons for each in-plane wavevector, one in each band, and a quadratic gives their frequencies. What remains is how each mode is shared between the two lattices, and how a gate, further polar modes, damping, retardation and carriers change the result.
